**Inelastic mean free path from a dielectric loss function**

The program computes the mean free path $\lambda=\pi E/B(E)$, where $B$ integrates the loss function $\mathrm{Im}[-1/\varepsilon(q,\omega)]$ over energy loss $\omega$ and, with weight $1/q$, over momentum transfer $q$. It compares this with the high-energy law $\lambda=2\pi E/[M_0\ln(E/E_0)]$, in Rydberg units, where $M_0$ is the integrated optical loss function and $E_0$ the energy scale of the logarithm. Assertions cover the response relation in a small kicked quantum system, the change from vector momentum to loss variables, and the prefactor against a classical Coulomb orbit. Further assertions cover the sum rule, the plasmon dispersion coefficient, the single-mode formula, the image potential behind the surface estimate, and the next coefficient and local exponent of the high-energy law. For a silicon-like medium at 1400 eV the output gives 3.242 nm from the full integral and 3.230 nm from the leading law. These digits belong to the model loss function, whose mode dispersion is only an interpolation at intermediate $q$; at zero width, the full free-electron (Lindhard) response gives a path about 4% shorter. The printed estimates of neglected effects show L-shell excitation as the largest change to the mean free path, about −12% with the shell represented by one mode at an assumed 150 eV. With the mode at 200 eV, closer to the mean energy of the shell's oscillator strength, the same formula gives about −8%. The L-shell, elastic and surface figures are rough estimates, not tested predictions for silicon.

## Check in Python

```python
"""
Result under test: the inelastic mean free path (IMFP) of a fast electron is
    IMFP = pi*E/B(E),  B = integral of Im[-1/eps(q,w)] dq/q dw
over the allowed momentum transfers q and energy losses w, and at high energy
    IMFP -> 2*pi*E / (M0*ln(E/E0)).
Rydberg units: hbar = 1, 2m = 1, e^2 = 2; E = k^2, velocity = 2k, length a0.
M0: integral of the optical loss function; E0 = I^2/(4 Q^2), with I the
logarithmic mean loss and Q the logarithmic mean cutoff momentum.
A medium is (wp2, beta, gamma): plasma energy squared, dispersion, width, with
mode energy squared wp2 + beta*q^2 + q^4.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq

RY = const.value("Rydberg constant times hc in eV")
A0 = const.value("Bohr radius") * 1e9
MC2 = const.value("electron mass energy equivalent in MeV") * 1e6
pi = np.pi


def loss(qsq, w, med):
    wp2, beta, gamma = med
    mode2 = wp2 + beta * qsq + qsq**2
    return wp2 * gamma * w / ((w**2 - mode2)**2 + (gamma * w)**2)


def loss_integral(q, w_max, med):
    """Integral of the loss function over w from 0 to w_max, closed form."""
    wp2, beta, gamma = med
    mode2 = wp2 + beta * q**2 + q**4
    c = mode2 - gamma**2 / 2
    d = gamma * np.sqrt(mode2 - gamma**2 / 4)
    return wp2 * gamma / (2 * d) * (np.arctan((w_max**2 - c) / d)
                                    + np.arctan(c / d))


def bracket(E, med, floor=0.0, cap=np.inf):
    """B(E), with losses restricted to floor < w < cap."""
    k = np.sqrt(E)

    def integrand(t):
        q = np.exp(t)
        w_max = min(2 * k * q - q * q, cap)
        if w_max <= floor:
            return 0.0
        return loss_integral(q, w_max, med) - loss_integral(q, floor, med)
    marks = [np.log(np.sqrt(med[0]) / (2 * k)), np.log(k)]
    return quad(integrand, np.log(1e-6), np.log(2 * k), points=marks,
                limit=600, epsabs=1e-11, epsrel=1e-10)[0]


def imfp(E, med):
    return pi * E / bracket(E, med)


def integrate_losses(f, scale):
    """Integral over w from 0 to infinity of a function peaked near scale."""
    a = quad(f, 0, 4 * scale, points=[scale], limit=300, epsabs=1e-12)[0]
    return a + quad(f, 4 * scale, np.inf, limit=300, epsabs=1e-12)[0]


# ---- silicon-like medium, rough typical values
lattice_nm, width_eV, E_eV, film_nm = 0.543, 4.0, 1400.0, 2.0
density = 32 / (lattice_nm / A0)**3
wp2 = 16 * pi * density
wp = np.sqrt(wp2)
kF = (3 * pi**2 * density)**(1 / 3)
beta = 12 / 5 * kF**2
gamma = width_eV / RY
med = (wp2, beta, gamma)
E = E_eV / RY
k = np.sqrt(E)

# ---- test: absorptive response equals pi times the excitation spectrum
rng = np.random.default_rng(4)
H = rng.normal(size=(5, 5))
H = (H + H.T) / 2
rho = rng.normal(size=(5, 5))
rho = (rho + rho.T) / 2
levels, states = np.linalg.eigh(H)
ground = states[:, 0]
kick, eta, dt, steps = 1e-4, 0.1, 0.01, 16000
psi = expm(-1j * kick * rho) @ ground
step = expm(-1j * H * dt)
signal = np.empty(steps)
for i in range(steps):
    signal[i] = np.real(np.vdot(psi, rho @ psi))
    psi = step @ psi
signal -= ground @ rho @ ground
times = dt * np.arange(steps)
gaps = levels[1:] - levels[0]
weights = (states[:, 1:].T @ rho @ ground)**2
probe = gaps[np.argmax(weights)]
chi = trapezoid(np.exp((1j * probe - eta) * times) * signal, dx=dt) / kick
spectrum = np.sum(weights * (eta / ((probe - gaps)**2 + eta**2)
                             - eta / ((probe + gaps)**2 + eta**2)))
assert abs(-chi.imag / spectrum - 1) < 5e-3

# ---- test: golden-rule integral over vector q against the (q, w) form
E_t = 10.0
k_t = np.sqrt(E_t)
xq, gq = np.polynomial.legendre.leggauss(1000)
xc, gc = np.polynomial.legendre.leggauss(400)
lo, hi = np.log(1e-4), np.log(2 * k_t)
q = np.exp(lo + (hi - lo) * (xq + 1) / 2)[:, None]
dq = q[:, 0] * gq * (hi - lo) / 2
c_min = q / (2 * k_t)
cosine = c_min + (1 - c_min) * (xc + 1) / 2
dcos = (1 - c_min) / 2 * gc
rate_q = np.sum(dcos * loss(q**2, 2 * k_t * q * cosine - q**2, med), axis=1)
coulomb = 8 * pi / q[:, 0]**2
rate = np.sum(dq * 2 * pi * q[:, 0]**2 / (2 * pi)**3 * 2 * coulomb * rate_q)
vector_ratio = (rate / (2 * k_t)) * imfp(E_t, med)
assert abs(vector_ratio - 1) < 3e-4

# ---- test: dilute free gas against a classical Coulomb orbit
E_c, b, far = 4.0, 0.5, 2e4
v_c = 2 * np.sqrt(E_c)


def orbit(t, y):
    r3 = (y[0]**2 + y[1]**2)**1.5
    return [y[2], y[3], 8 * y[0] / r3, 8 * y[1] / r3]


run = solve_ivp(orbit, (0, 2 * far / v_c), [-far, b, v_c, 0.0],
                method="DOP853", rtol=1e-10, atol=1e-10)
vx, vy = run.y[2, -1], run.y[3, -1]
transfer = 0.25 * ((v_c / 2 - vx / 2)**2 + (vy / 2)**2)
dilute = (1e-4, 0.0, 0.002)
sigma_diel = bracket(E_c, dilute, floor=transfer) / (pi * E_c)
sigma_diel /= dilute[0] / (16 * pi)
sigma_orbit = pi * b**2
assert abs(sigma_diel / sigma_orbit - 1) < 1e-2

# ---- test: f-sum rule and large-q loss integral
for q_s in (0.0, 1.0):
    centre = np.sqrt(wp2 + beta * q_s**2 + q_s**4)
    f_sum = integrate_losses(lambda w: w * loss(q_s**2, w, med), centre)
    assert abs(f_sum / (pi * wp2 / 2) - 1) < 1e-6
q_big = 60.0
assert abs(loss_integral(q_big, np.inf, med) * 2 * q_big**2 / (pi * wp2)
           - 1) < 2e-3

# ---- test: plasmon dispersion coefficient of a free-electron gas
q_d = 0.03


def dielectric(w):
    f = lambda x: (0.75 * (kF**2 - x**2) / kF**3
                   / ((w - 2 * q_d * x)**2 - q_d**4))
    return 1 - wp2 * quad(f, -kF, kF, epsabs=1e-13, epsrel=1e-12)[0]


w_root = brentq(dielectric, 0.9 * wp, 1.2 * wp, xtol=1e-13)
beta_num = (w_root**2 - wp2) / q_d**2
assert abs(beta_num / beta - 1) < 2e-2


# ---- test: single mode with free recoil, closed form against masked sum
def mode_log(w0, energy):
    s = np.sqrt(1 - 2 * w0 / energy)
    return 0.5 * np.log((1 + s) * (3 + s) / ((1 - s) * (3 - s)))


w0, E_m = 1.2, 20.0
t = np.linspace(np.log(1e-3), np.log(2 * np.sqrt(E_m)), 1000001)
qm = np.exp(t)
allowed = w0 + qm**2 <= 2 * np.sqrt(E_m) * qm - qm**2
mode_sum = np.sum(allowed * w0 / (w0 + qm**2)) * (t[1] - t[0])
assert abs(mode_sum / mode_log(w0, E_m) - 1) < 1e-4

# ---- constants of the high-energy law
M0 = integrate_losses(lambda w: loss(0.0, w, med), wp)
assert abs(M0 / loss_integral(0.0, np.inf, med) - 1) < 1e-7
log_I = integrate_losses(
    lambda w: loss(0.0, w, med) * np.log(w) if w > 0 else 0.0, wp) / M0
M0c = loss_integral(0.0, np.inf, med)
near = quad(lambda x: (loss_integral(x, np.inf, med) - M0c) / x, 0, 1,
            epsabs=1e-12)[0]
above = quad(lambda x: loss_integral(np.exp(x), np.inf, med), 0,
             np.log(1e6), epsabs=1e-12, limit=300)[0]
log_Q = (near + above) / M0
E0 = np.exp(2 * log_I - 2 * log_Q) / 4
h = 1e-3
S2 = integrate_losses(lambda w: w**2 * (loss(h, w, med) - loss(-h, w, med))
                      / (2 * h), wp)
C = -3 * pi * wp2 / 8 - S2 / 8


def leading(energy):
    return M0 / 2 * np.log(energy / E0)


# ---- test: high-energy law, its next coefficient and local exponent
coeffs = []
for E_h in (1000.0, 4000.0):
    coeffs.append(E_h * (bracket(E_h, med) - leading(E_h)))
    assert abs(coeffs[-1] / C - 1) < 0.05


def exponent(energy, x=0.01):
    return np.log(imfp(energy * np.exp(x), med)
                  / imfp(energy * np.exp(-x), med)) / (2 * x)


assert abs(exponent(1000.0) - (1 - 1 / np.log(1000.0 / E0))) < 2e-3

# ---- worked example
B = bracket(E, med)
lam = pi * E / B
inverse = 1 / lam


def percent(new):
    return 100 * (new / lam - 1)


# L shell: eight electrons per atom, one oscillator at a rough 150 eV
core_eV = 150.0
core = (pi / 2 * 2 * wp2 / (core_eV / RY)) * mode_log(core_eV / RY, E)
lam_core = pi * E / (B + core)
# exchange in close collisions, losses above the plasma energy
mott = quad(lambda w: 1 / w**2 + 1 / (E - w)**2 - 1 / (w * (E - w)),
            wp, E / 2)[0]
direct = quad(lambda w: 1 / w**2, wp, E)[0]
lam_exchange = 1 / (inverse + wp2 / (4 * E) * (mott - direct))
tau = E_eV / MC2
lam_rel = lam * (1 - (1 + tau)**-2) / (2 * tau)
lam_pauli = pi * E / bracket(E, med, cap=E - kF**2)
gap_eV = 1.1
lam_gap = pi * E / bracket(E, med, floor=gap_eV / RY)
# elastic deflection: screened Coulomb field in Born approximation
Z = 14
screen = Z**(1 / 3) / 0.8853
sigma_tr = 2 * pi * quad(lambda x: x * (2 * Z)**2
                         / (2 * E * x + screen**2)**2, 0, 2)[0]
lam_tr = 1 / (density / 4 * sigma_tr)
# surface plasmon: coupling fixed by the image potential e^2/(4z)
ws = wp / np.sqrt(2)
coupling2 = lambda Q: 2 * pi * ws / Q
image = quad(lambda Q: Q / (2 * pi) * coupling2(Q) * np.exp(-6 * Q) / ws,
             0, np.inf)[0]
assert abs(image - 2 / (4 * 3.0)) < 1e-7
v = 2 * k
surf = lambda x: (x * ws / v / (2 * pi) * coupling2(x * ws / v)
                  * (2 * x / (ws * (x * x + 1)))**2 * ws / v)
P_surface = quad(surf, 0, 1)[0] + quad(surf, 1, np.inf)[0]

print(f"lattice constant, rough: {lattice_nm} nm")
print(f"loss width, rough: {width_eV} eV")
print(f"valence density: {density / A0**3:.1f} nm^-3")
print(f"plasma energy: {wp * RY:.2f} eV")
print(f"Fermi energy, free-electron: {kF**2 * RY:.2f} eV")
print(f"dispersion coefficient beta: {beta:.4f} Ry")
print(f"beta from free-electron response: {beta_num:.4f} Ry")
print(f"M0: {M0 * RY:.3f} eV")
print(f"logarithmic mean loss I: {np.exp(log_I) * RY:.3f} eV")
print(f"cutoff momentum Q: {np.exp(log_Q):.4f} 1/a0")
print(f"energy scale E0: {E0 * RY:.3f} eV")
print(f"next coefficient C: {C:.4f} Ry^2")
print(f"C from B at 1000 Ry: {coeffs[0]:.4f} Ry^2")
print(f"C from B at 4000 Ry: {coeffs[1]:.4f} Ry^2")
print(f"response / spectrum: {-chi.imag / spectrum:.5f}")
print(f"vector-q rate / (q,w) rate: {vector_ratio:.6f}")
print(f"orbit test, energy transfer: {transfer:.4f} Ry")
print(f"orbit cross-section: {sigma_orbit:.4f} a0^2")
print(f"dielectric cross-section: {sigma_diel:.4f} a0^2")
print("Nonrelativistic IMFP in nm: full, leading law, two-term law")
for e in (300.0, 1000.0, 1400.0, 3000.0, 10000.0):
    x = e / RY
    full = imfp(x, med) * A0
    one = pi * x / leading(x) * A0
    two = pi * x / (leading(x) + C / x) * A0
    print(f"  {e:.0f} eV: {full:.4f}, {one:.4f}, {two:.4f}")
print(f"B at 1400 eV: {B:.4f} Ry")
print(f"IMFP at 1400 eV: {lam:.2f} a0 = {lam * A0:.3f} nm")
print(f"local exponent at 1400 eV: {exponent(E):.4f}")
print(f"exponent from leading law: {1 - 1 / np.log(E / E0):.4f}")
print(f"film thickness: {film_nm} nm")
print(f"film transmission, bulk loss only: {np.exp(-film_nm / (lam * A0)):.4f}")
print("Change of IMFP at 1400 eV:")
print(f"  L shell (mode at {core_eV:.0f} eV): {percent(lam_core):.2f} %")
print(f"  exchange: {percent(lam_exchange):.2f} %")
print(f"  relativity: {percent(lam_rel):.2f} %")
print(f"  E raised by Fermi energy: {percent(imfp(E + kF**2, med)):.2f} %")
print(f"  Pauli blocking: {percent(lam_pauli):.4f} %")
print(f"  no loss below {gap_eV} eV: {percent(lam_gap):.3f} %")
for g in (3.0, 5.0):
    print(f"  width {g:.0f} eV: {percent(imfp(E, (wp2, beta, g / RY))):.2f} %")
print(f"  beta set to zero: {percent(imfp(E, (wp2, 0.0, gamma))):.2f} %")
print(f"IMFP with L shell: {lam_core * A0:.3f} nm")
print(f"2 nm reading with L shell: {film_nm * lam_core / lam:.3f} nm")
print(f"elastic transport path, rough: {lam_tr * A0:.1f} nm")
print(f"IMFP / transport path: {lam / lam_tr:.3f}")
print(f"gross surface-plasmon probability: {P_surface:.3f}")
print("checks complete")
```

Output:

```
lattice constant, rough: 0.543 nm
loss width, rough: 4.0 eV
valence density: 199.9 nm^-3
plasma energy: 16.60 eV
Fermi energy, free-electron: 12.47 eV
dispersion coefficient beta: 2.1988 Ry
beta from free-electron response: 2.2003 Ry
M0: 24.248 eV
logarithmic mean loss I: 16.601 eV
cutoff momentum Q: 1.1738 1/a0
energy scale E0: 3.675 eV
next coefficient C: -1.9819 Ry^2
C from B at 1000 Ry: -1.9836 Ry^2
C from B at 4000 Ry: -1.9824 Ry^2
response / spectrum: 1.00002
vector-q rate / (q,w) rate: 1.000000
orbit test, energy transfer: 1.9999 Ry
orbit cross-section: 0.7854 a0^2
dielectric cross-section: 0.7857 a0^2
Nonrelativistic IMFP in nm: full, leading law, two-term law
  300 eV: 0.9572, 0.9344, 0.9563
  1000 eV: 2.4593, 2.4459, 2.4591
  1400 eV: 3.2422, 3.2303, 3.2421
  3000 eV: 6.1446, 6.1353, 6.1445
  10000 eV: 17.3443, 17.3376, 17.3443
B at 1400 eV: 5.2762 Ry
IMFP at 1400 eV: 61.27 a0 = 3.242 nm
local exponent at 1400 eV: 0.8274
exponent from leading law: 0.8317
film thickness: 2.0 nm
film transmission, bulk loss only: 0.5396
Change of IMFP at 1400 eV:
  L shell (mode at 150 eV): -12.08 %
  exchange: 0.96 %
  relativity: -0.41 %
  E raised by Fermi energy: 0.74 %
  Pauli blocking: 0.0019 %
  no loss below 1.1 eV: 0.064 %
  width 3 eV: -1.45 %
  width 5 eV: 1.44 %
  beta set to zero: -9.54 %
IMFP with L shell: 2.850 nm
2 nm reading with L shell: 1.758 nm
elastic transport path, rough: 20.1 nm
IMFP / transport path: 0.161
gross surface-plasmon probability: 0.155
checks complete
```
